# Half-Length Growth per Cycle Does Not Prove a 60-Degree Tilt: verification in Python

```python
# RESULT UNDER TEST
# Growth per cycle G = L <c>, with c = cos(angle between unit and film normal).
# G = L/2 holds for a common 60 degree tilt AND for directions uniform in
# solid angle over a hemisphere. The second moment <c^2>, or the order
# parameter S = (3<c^2> - 1)/2, tells them apart: Var c = (1 + 2S)/3 - <c>^2.
# L: length of the unit added per cycle; R: ratio of normal to in-plane
# absorption strength for a transition dipole along the unit.
import numpy as np
from scipy import constants, integrate, optimize

rng = np.random.default_rng(12345)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def order_parameter(mean_square):
    return (3 * mean_square - 1) / 2


def dichroic_ratio(mean_square):
    return 2 * mean_square / (1 - mean_square)


# Model parameters
length = 1.2                 # nm
growth = 0.6                 # nm per cycle
cycles = 100
temperature = 423.0          # K
cross_section = 0.25         # nm^2, perpendicular to the chain
molar_mass = 240.0           # g/mol
index = 1.6
wavelength = 6000.0          # nm
incidence = np.radians(60.0)
thickness = growth * cycles
g = growth / length
tilt = np.arccos(g)

show("Unit length L", length, "nm", 2)
show("Growth per cycle G", growth, "nm", 2)
show("Number of cycles", cycles, "", 0)
show("Film thickness", thickness, "nm", 1)
show("Common tilt inferred from G/L", np.degrees(tilt), "degrees", 2)

# Isotropic directions from Gaussian triples, folded into the upper half space
chains = 20000
number = chains * cycles
vectors = rng.normal(size=(number, 3))
vectors /= np.linalg.norm(vectors, axis=1)[:, None]
vectors[:, 2] = np.abs(vectors[:, 2])
c_hemi = vectors[:, 2]
assert abs(c_hemi.mean() - 1 / 2) < 0.0015
assert abs((c_hemi**2).mean() - 1 / 3) < 0.0015
show("Hemisphere, sampled mean c", c_hemi.mean())
show("Hemisphere, sampled mean c^2", (c_hemi**2).mean())

angle_mean = integrate.quad(np.cos, 0, np.pi / 2)[0] / (np.pi / 2)
assert abs(angle_mean - 2 / np.pi) < 1e-10
show("Uniform in angle instead, mean c", angle_mean)

# Second moments of three distributions with the same mean
squares = {"common tilt": g**2, "hemisphere": 1 / 3, "upright/flat mix": 1 / 2}
for name, square in squares.items():
    show(f"S, {name}", order_parameter(square))
    show(f"Var c, {name}", square - g**2)
    show(f"R, {name}", dichroic_ratio(square))

# Dichroic ratio from sampled Cartesian components
azimuth = rng.uniform(0, 2 * np.pi, number)
tilt_x = np.sin(tilt) * np.cos(azimuth)
ratio_tilt = np.cos(tilt)**2 / np.mean(tilt_x**2)
ratio_hemi = np.mean(c_hemi**2) / np.mean(vectors[:, 0]**2)
assert abs(ratio_tilt - dichroic_ratio(g**2)) < 0.005
assert abs(ratio_hemi - dichroic_ratio(1 / 3)) < 0.008

# Extremes of <c^2> over all distributions with the given mean
grid = np.linspace(0, 1, 101)
constraints = np.vstack([np.ones_like(grid), grid])
low = optimize.linprog(grid**2, A_eq=constraints, b_eq=[1, g])
high = optimize.linprog(-grid**2, A_eq=constraints, b_eq=[1, g])
assert low.success and high.success
assert abs(low.fun - g**2) < 1e-7 and abs(-high.fun - g) < 1e-7
show("Lowest S allowed by G (linear program)", order_parameter(low.fun))
show("Highest S allowed by G (linear program)", order_parameter(-high.fun))

magic = np.arccos(1 / np.sqrt(3))
assert abs(order_parameter(np.cos(magic)**2)) < 1e-12
show("Common tilt that would give S = 0", np.degrees(magic), "degrees", 2)
show("Its growth per cycle", length * np.cos(magic), "nm", 3)

# Crossings of a horizontal plane by randomly placed rods
unit_density = 1 / (cross_section * length)
box_height = 4 * length
box_area = number / (unit_density * box_height)
centres = rng.uniform(-box_height / 2, box_height / 2, number)
expected_crossings = unit_density * length * g
for name, cosines in (("common tilt", np.cos(tilt)), ("hemisphere", c_hemi)):
    crossings = np.sum(np.abs(centres) < length * cosines / 2) / box_area
    assert abs(crossings / expected_crossings - 1) < 0.01
    show(f"Counted chains per area, {name}", crossings, "nm^-2", 3)
mass_per_unit = molar_mass / constants.N_A
show("Chain cross-section", cross_section, "nm^2", 2)
show("Molar mass of unit", molar_mass, "g/mol", 0)
show("Film density", mass_per_unit * unit_density * 1e21, "g/cm^3", 3)
show("Mass gain per cycle, both films",
     mass_per_unit * expected_crossings * 1e14 * 1e9, "ng/cm^2", 1)

# Growth of independent chains, including upright units with skipped cycles
heights = length * c_hemi.reshape(chains, cycles).sum(axis=1)
spread = length * np.sqrt(cycles / 12)
assert abs(heights.mean() - thickness) < 0.15
assert abs(heights.std() / spread - 1) < 0.025
reaction_probability = 0.5
reacted = rng.random((chains, cycles)) < reaction_probability
skipped_heights = length * reacted.sum(axis=1)
skipped_spread = length * np.sqrt(
    cycles * (reaction_probability - reaction_probability**2))
assert abs(skipped_heights.mean() - thickness) < 0.25
assert abs(skipped_heights.std() / skipped_spread - 1) < 0.025
show("Simulated mean height, hemisphere", heights.mean(), "nm", 2)
show("Height spread, hemisphere", spread, "nm", 2)
show("Simulated mean height, upright, f = 0.5", skipped_heights.mean(), "nm", 2)
show("Height spread, upright, f = 0.5", skipped_spread, "nm", 2)


# Maxwell solution for p-polarized light on a free-standing uniaxial layer
def absorptance(eps_x, eps_z, angle, depth):
    k0 = 2 * np.pi / wavelength
    kz = k0 * np.sqrt(eps_x * (1 - np.sin(angle)**2 / eps_z))
    impedance = kz / (k0 * eps_x)
    outside = np.cos(angle)
    phase = kz * depth
    magnetic = np.cos(phase) - 1j * np.sin(phase) * outside / impedance
    electric = -1j * impedance * np.sin(phase) + outside * np.cos(phase)
    transmitted = 2 / (magnetic + electric / outside)
    reflected = magnetic * transmitted - 1
    return 1 - abs(reflected)**2 - abs(transmitted)**2


def optical_ratio(square, depth, full_birefringence=0.0):
    s = order_parameter(square)
    n_x = index - full_birefringence * s / 3
    n_z = index + 2 * full_birefringence * s / 3
    loss = 0.1               # isotropic imaginary permittivity at resonance
    eps_x = n_x**2 + 1j * loss * 3 * (1 - square) / 2
    eps_z = n_z**2 + 1j * loss * 3 * square
    return (absorptance(eps_x, eps_z, incidence, depth)
            / absorptance(eps_x, eps_z, 0.0, depth))


show("Refractive index", index, "", 2)
show("Infrared wavelength", wavelength / 1000, "um", 1)
show("Normal-field intensity factor 1/n^4", index**-4)
for name, square in squares.items():
    thin_formula = (np.cos(incidence) + dichroic_ratio(square)
                    * np.sin(incidence)**2 / np.cos(incidence) / index**4)
    assert abs(optical_ratio(square, 0.6) / thin_formula - 1) < 0.005
    show(f"A(60 deg)/A(0), thin formula, {name}", thin_formula)
    show(f"A(60 deg)/A(0), full film, {name}", optical_ratio(square, thickness))
birefringence = 0.3
show("Assumed birefringence at full alignment", birefringence, "", 2)
show("Full-film ratio with it, common tilt",
     optical_ratio(g**2, thickness, birefringence))

# Neglected effect: attraction that favours units lying flat
attraction = 0.1             # eV, upright minus flat
thermal = constants.k * temperature / constants.e
u = attraction / thermal
weight = integrate.quad(lambda c: np.exp(-u * c), 0, 1)[0]
biased = integrate.quad(lambda c: c * np.exp(-u * c), 0, 1)[0] / weight
assert abs(biased - (1 / u - 1 / np.expm1(u))) < 1e-9
show("Temperature", temperature, "K", 0)
show("Thermal energy kT", thermal * 1000, "meV", 2)
show("Assumed upright-minus-flat energy", attraction, "eV", 2)
show("Mean c with this attraction", biased)
show("Growth per cycle with it", length * biased, "nm", 3)

# Neglected effect: wobble in a cone about the common tilt axis
cone = np.radians(15.0)
axis = np.array([np.sin(tilt), 0.0, np.cos(tilt)])
wobbling = c_hemi[vectors @ axis > np.cos(cone)]
wobble_mean = g * (1 + np.cos(cone)) / 2
wobble_s = order_parameter(g**2) * np.cos(cone) * (1 + np.cos(cone)) / 2
assert abs(wobbling.mean() - wobble_mean) < 0.0025
assert abs(order_parameter(np.mean(wobbling**2)) - wobble_s) < 0.004
show("Wobble cone half-angle", np.degrees(cone), "degrees", 1)
show("Mean c with wobble", wobble_mean)
show("S with wobble", wobble_s)

# Neglected effect: a fraction of chains skips each cycle
fraction = 0.8
show("Tilt inferred if f = 0.8", np.degrees(np.arccos(g / fraction)), "degrees", 2)

# Measurement errors carried into Var c for the hemisphere
growth_error, s_error = 0.02, 0.03
variance_error = np.hypot(2 * s_error / 3, 2 * g * growth_error / length)
g_trials = g + rng.normal(size=200000) * growth_error / length
s_trials = rng.normal(size=200000) * s_error
variance_trials = (1 + 2 * s_trials) / 3 - g_trials**2
assert abs(variance_trials.std() / variance_error - 1) < 0.02
show("Assumed error of G", growth_error, "nm", 2)
show("Assumed error of S", s_error, "", 2)
show("Resulting error of Var c", variance_error)
show("Hemisphere Var c over its error", (1 / 3 - g**2) / variance_error, "", 2)

print("no test failed")
```

Running it gives:

```
Unit length L: 1.20 nm
Growth per cycle G: 0.60 nm
Number of cycles: 100
Film thickness: 60.0 nm
Common tilt inferred from G/L: 60.00 degrees
Hemisphere, sampled mean c: 0.5002
Hemisphere, sampled mean c^2: 0.3335
Uniform in angle instead, mean c: 0.6366
S, common tilt: -0.1250
Var c, common tilt: 0.0000
R, common tilt: 0.6667
S, hemisphere: 0.0000
Var c, hemisphere: 0.0833
R, hemisphere: 1.0000
S, upright/flat mix: 0.2500
Var c, upright/flat mix: 0.2500
R, upright/flat mix: 2.0000
Lowest S allowed by G (linear program): -0.1250
Highest S allowed by G (linear program): 0.2500
Common tilt that would give S = 0: 54.74 degrees
Its growth per cycle: 0.693 nm
Counted chains per area, common tilt: 2.002 nm^-2
Counted chains per area, hemisphere: 2.001 nm^-2
Chain cross-section: 0.25 nm^2
Molar mass of unit: 240 g/mol
Film density: 1.328 g/cm^3
Mass gain per cycle, both films: 79.7 ng/cm^2
Simulated mean height, hemisphere: 60.02 nm
Height spread, hemisphere: 3.46 nm
Simulated mean height, upright, f = 0.5: 60.03 nm
Height spread, upright, f = 0.5: 6.00 nm
Refractive index: 1.60
Infrared wavelength: 6.0 um
Normal-field intensity factor 1/n^4: 0.1526
A(60 deg)/A(0), thin formula, common tilt: 0.6526
A(60 deg)/A(0), full film, common tilt: 0.6581
A(60 deg)/A(0), thin formula, hemisphere: 0.7289
A(60 deg)/A(0), full film, hemisphere: 0.7345
A(60 deg)/A(0), thin formula, upright/flat mix: 0.9578
A(60 deg)/A(0), full film, upright/flat mix: 0.9628
Assumed birefringence at full alignment: 0.30
Full-film ratio with it, common tilt: 0.6682
Temperature: 423 K
Thermal energy kT: 36.45 meV
Assumed upright-minus-flat energy: 0.10 eV
Mean c with this attraction: 0.2957
Growth per cycle with it: 0.355 nm
Wobble cone half-angle: 15.0 degrees
Mean c with wobble: 0.4915
S with wobble: -0.1187
Tilt inferred if f = 0.8: 51.32 degrees
Assumed error of G: 0.02 nm
Assumed error of S: 0.03
Resulting error of Var c: 0.0260
Hemisphere Var c over its error: 3.20
no test failed
```
